# Why envelopes in a nonparabolic quantum well need not be orthogonal: a numerical check

```python
"""Result under test: bound conduction envelopes f of a well with energy-dependent
mass are in general not orthogonal, but with the valence envelopes g_j restored
    integral( f_m f_n + sum_j g_jm g_jn ) dz = delta_mn .
Model (zero in-plane wave vector), j = light hole, split-off:
    E f = Ec f + sum_j (P_j g_j)' ,   E g_j = E_j g_j - P_j f' .
Elimination gives -(A f')' + Ec f = E f with the stiffness
    A(E,z) = sum_j P_j^2/(E - E_j(z)) = hbar^2 / (2 m(E,z)).
Units: eV and nm; energy zero = conduction edge of the flat well.
Sign convention: every f is positive at the right interface.
"""
from types import SimpleNamespace
import numpy as np
from scipy import sparse
from scipy.constants import hbar, m_e, e, k as k_boltzmann, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh

FREE = hbar**2 / (2 * m_e) / e * 1e18      # hbar^2/(2 m0) in eV nm^2
GAP, SPLIT, OFFSET, GAP_BARRIER = 0.74, 0.33, 0.52, 1.46   # eV, rough
MASS, WIDTH = 0.043, 9.0                  # band-edge mass / m0, nm
HALF = WIDTH / 2
FIELD = 0.02                              # V/nm, equal to 0.2 MV/cm


def structure(extra=0.0, gap_change=0.0, barrier_scale=1.0,
              offset=OFFSET, shift=0.0):
    """Edges (conduction, light hole, split-off) and squared couplings.
    extra: energy-independent stiffness, P being refitted to the same mass."""
    well = np.array([0.0, -GAP, -GAP - SPLIT])
    top = OFFSET - GAP_BARRIER
    barrier = np.array([offset, top, top - SPLIT])
    p_squared = (FREE / MASS - extra) / (2 / (3 * GAP) + 1 / (3 * (GAP + SPLIT)))
    p2 = p_squared * np.array([2 / 3, 1 / 3])
    well[1:] -= gap_change
    barrier[1:] -= gap_change
    return SimpleNamespace(well=well + shift, barrier=barrier, p2w=p2,
                           p2b=p2 * barrier_scale, extra=extra)


def stiffness(energy, edges, p2, extra=0.0):
    return extra + p2[0] / (energy - edges[1]) + p2[1] / (energy - edges[2])


def wave_numbers(s, energy, frozen=False):
    """frozen=True keeps the band-edge masses at all energies."""
    aw = stiffness(s.well[0] if frozen else energy, s.well, s.p2w, s.extra)
    ab = stiffness(s.barrier[0] if frozen else energy, s.barrier, s.p2b, s.extra)
    k = np.sqrt((energy - s.well[0]) / aw)
    kappa = np.sqrt((s.barrier[0] - energy) / ab)
    return k, kappa, aw, ab


def symmetric_energies(s, frozen=False, max_states=3):
    low, high = s.well[0] + 1e-9, s.barrier[0] - 1e-9
    found = []
    for n in range(max_states):
        def phase(energy):
            k, kappa, aw, ab = wave_numbers(s, energy, frozen)
            return k * HALF - n * np.pi / 2 - np.arctan(ab * kappa / (aw * k))
        if phase(high) <= 0:
            break
        found.append(brentq(phase, low, high, xtol=1e-14))
    return np.array(found)


NQ = 160
GX, GW = np.polynomial.legendre.leggauss(NQ)


def quadrature(tail):
    """Gauss points in left barrier, well, right barrier."""
    limits = [(-HALF - tail, -HALF), (-HALF, HALF), (HALF, HALF + tail)]
    z = np.concatenate([(b + a) / 2 + (b - a) / 2 * GX for a, b in limits])
    w = np.concatenate([(b - a) / 2 * GW for a, b in limits])
    return z, w


def finish(s, energy, z, w, f, df, edge, potential=0.0):
    """Restore valence envelopes and normalise the full state."""
    inside = np.abs(z) < HALF
    g = []
    for j in (0, 1):
        level = np.where(inside, s.well[j + 1], s.barrier[j + 1]) + potential
        p = np.sqrt(np.where(inside, s.p2w[j], s.p2b[j]))
        g.append(-p * df / (energy - level))
    g = np.array(g)
    norm = np.sqrt(np.sum(w * (f**2 + np.sum(g**2, axis=0)))) * np.sign(edge)
    return SimpleNamespace(E=energy, z=z, w=w, f=f / norm, df=df / norm,
                           g=g / norm, edge=edge / norm)


def symmetric_states(s, frozen=False):
    energies = symmetric_energies(s, frozen)
    waves = [wave_numbers(s, en, frozen) for en in energies]
    z, w = quadrature(20 / min(x[1] for x in waves))
    inside = np.abs(z) < HALF
    outside_depth = np.maximum(np.abs(z) - HALF, 0)
    states = []
    for n, (en, (k, kappa, aw, ab)) in enumerate(zip(energies, waves)):
        if n % 2 == 0:
            f_in, d_in = np.cos(k * z), -k * np.sin(k * z)
            edge, side = np.cos(k * HALF), 1.0
        else:
            f_in, d_in = np.sin(k * z), k * np.cos(k * z)
            edge, side = np.sin(k * HALF), np.sign(z)
        f_out = edge * side * np.exp(-kappa * outside_depth)
        f = np.where(inside, f_in, f_out)
        df = np.where(inside, d_in, -kappa * np.sign(z) * f_out)
        st = finish(s, en, z, w, f, df, edge)
        st.k, st.kappa, st.q = k, kappa, ab * kappa / aw
        states.append(st)
    return states


def conduction(a, b):
    return np.sum(a.w * a.f * b.f)


def valence(a, b):
    return np.sum(a.w * np.sum(a.g * b.g, axis=0))


def normalised_overlap(a, b):
    return conduction(a, b) / np.sqrt(conduction(a, a) * conduction(b, b))


def tilted_states(s, field, count=2):
    """Shooting across the tilted well; barriers are flat outside it."""
    drop = field * HALF
    left, right = s.barrier - drop, s.barrier + drop

    def shoot(energy, dense=False):
        a_left = stiffness(energy, left, s.p2b)
        kappa_left = np.sqrt((left[0] - energy) / a_left)

        def rhs(z, y):
            a = stiffness(energy - field * z, s.well, s.p2w)
            return [y[1] / a, (s.well[0] + field * z - energy) * y[0]]
        sol = solve_ivp(rhs, (-HALF, HALF), [1.0, a_left * kappa_left],
                        method="DOP853", rtol=1e-11, atol=1e-12,
                        dense_output=dense)
        a_right = stiffness(energy, right, s.p2b)
        kappa_right = np.sqrt((right[0] - energy) / a_right)
        miss = sol.y[1, -1] + a_right * kappa_right * sol.y[0, -1]
        return miss, sol, kappa_left, kappa_right

    scan = np.linspace(s.well[0] - drop + 1e-6, left[0] - 1e-6, 30)
    miss = [shoot(en)[0] for en in scan]
    roots = [brentq(lambda x: shoot(x)[0], scan[i], scan[i + 1], xtol=1e-13)
             for i in range(len(scan) - 1) if miss[i] * miss[i + 1] < 0][:count]
    runs = [shoot(en, True) for en in roots]
    z, w = quadrature(20 / min(min(r[2], r[3]) for r in runs))
    zw = z[NQ:2 * NQ]
    states = []
    for en, (_, sol, kl, kr) in zip(roots, runs):
        f_well, flux = sol.sol(zw)
        edge = sol.y[0, -1]
        f_left = np.exp(kl * (z[:NQ] + HALF))
        f_right = edge * np.exp(-kr * (z[2 * NQ:] - HALF))
        d_well = flux / stiffness(en - field * zw, s.well, s.p2w)
        f = np.concatenate([f_left, f_well, f_right])
        df = np.concatenate([kl * f_left, d_well, -kr * f_right])
        states.append(finish(s, en, z, w, f, df, edge,
                             field * np.clip(z, -HALF, HALF)))
    return states


def matrix_states(s, field, sigma, h=0.025, margin=15.0):
    """Full three-component Hamiltonian; g_j live midway between f nodes."""
    n = int(round((WIDTH + 2 * margin) / h)) + 1
    z = -HALF - margin + h * np.arange(n)
    mid = (z[1:] + z[:-1]) / 2
    ec = np.where(np.abs(z) < HALF, s.well[0], s.barrier[0])
    ec = np.where(np.abs(np.abs(z) - HALF) < h / 4,
                  (s.well[0] + s.barrier[0]) / 2, ec)
    ec = ec + field * np.clip(z, -HALF, HALF)
    diff = sparse.diags([-np.ones(n - 1), np.ones(n - 1)], [0, 1],
                        shape=(n - 1, n)) / h
    ev = [np.where(np.abs(mid) < HALF, s.well[j], s.barrier[j])
          + field * np.clip(mid, -HALF, HALF) for j in (1, 2)]
    p = np.sqrt(s.p2w)
    ham = sparse.bmat([[sparse.diags(ec), -p[0] * diff.T, -p[1] * diff.T],
                       [-p[0] * diff, sparse.diags(ev[0]), None],
                       [-p[1] * diff, None, sparse.diags(ev[1])]], format="csc")
    values, vectors = eigsh(ham, k=3, sigma=sigma,
                            v0=np.linspace(1, 2, ham.shape[0]))
    order = np.argsort(values)
    f = vectors[:n, order]
    f = f * np.sign(f[np.argmin(np.abs(z - HALF))])
    return values[order], f.T @ f


# ---------------- flat symmetric well ----------------
base = structure()
flat = symmetric_states(base)
assert len(flat) == 3 and len(symmetric_energies(base, max_states=6)) == 3
s1, s2, s3 = flat
c13, v13 = conduction(s1, s3), valence(s1, s3)
assert abs(c13) > 1e-2 and abs(c13 + v13) < 1e-9
assert abs(conduction(s1, s2)) < 1e-10          # parity protects this pair

bracket = (s1.q - s3.q) / (s1.k**2 - s3.k**2) + 1 / (s1.kappa + s3.kappa)
closed_form = 2 * s1.edge * s3.edge * bracket
assert abs(closed_form - c13) < 1e-9

flat_e, flat_c = matrix_states(base, 0.0, 0.2)
assert np.max(np.abs(flat_e - [s.E for s in flat])) < 1e-4
assert abs(flat_c[0, 2] - c13) < 1e-4
for i, st in enumerate(flat):
    assert abs(flat_c[i, i] - conduction(st, st)) < 1e-4

# frozen masses: the ordinary orthogonality must return
frozen = symmetric_states(base, frozen=True)
frozen_overlap = normalised_overlap(frozen[0], frozen[2])
assert abs(frozen_overlap) < 1e-9

# norm from the energy derivative of the stiffness, and from energy response
in_well = np.abs(s1.z) < HALF
step = 1e-4
e_up = symmetric_energies(structure(shift=step))
e_down = symmetric_energies(structure(shift=-step))
response = (e_up - e_down) / (2 * step)
full_in_well, cond_in_well = [], []
for i, st in enumerate(flat):
    def local_a(en):
        return np.where(in_well, stiffness(en, base.well, base.p2w),
                        stiffness(en, base.barrier, base.p2b))
    slope = (local_a(st.E + step) - local_a(st.E - step)) / (2 * step)
    norm = conduction(st, st) - np.sum(st.w * slope * st.df**2)
    assert abs(norm - 1) < 1e-6
    density = st.f**2 + np.sum(st.g**2, axis=0)
    full_in_well.append(np.sum((st.w * density)[in_well]))
    cond_in_well.append(np.sum((st.w * st.f**2)[in_well]) / conduction(st, st))
    assert abs(full_in_well[i] - response[i]) < 1e-5
assert abs(cond_in_well[2] - response[2]) > 1e-3

# high barriers: normalised overlap falls as barrier^(-1/2)
high = []
for v in (5e3, 5e5):
    st = symmetric_states(structure(offset=v))
    high.append(normalised_overlap(st[0], st[2]))
assert abs(high[0] / high[1] / 10 - 1) < 0.05

# ---------------- tilted well ----------------
t1, t2 = tilted_states(base, FIELD)
c12, v12 = conduction(t1, t2), valence(t1, t2)
assert abs(c12) > 1e-3 and abs(c12 + v12) < 1e-7
tilt_e, tilt_c = matrix_states(base, FIELD, 0.1)
assert np.max(np.abs(tilt_e[:2] - [t1.E, t2.E])) < 1e-4
assert abs(tilt_c[0, 1] - c12) < 1e-4


def full_dipole(origin):
    return np.sum(t1.w * (t1.z - origin) * (t1.f * t2.f + np.sum(t1.g * t2.g, axis=0)))


def envelope_dipole(origin):
    scale = np.sqrt(conduction(t1, t1) * conduction(t2, t2))
    return np.sum(t1.w * (t1.z - origin) * t1.f * t2.f) / scale


GATE = -30.0                              # alternative origin, nm
velocity_form = sum(np.sqrt(base.p2w[j]) * np.sum(t1.w * (t1.f * t2.g[j] - t1.g[j] * t2.f))
                    for j in (0, 1)) / (t1.E - t2.E)
assert abs(full_dipole(0) - velocity_form) < 1e-6
assert abs(full_dipole(0) - full_dipole(GATE)) < 1e-5
assert abs(envelope_dipole(0) - envelope_dipole(GATE)) > 1e-2

# ---------------- size of neglected effects ----------------
variants = {"with free-electron term": structure(extra=FREE),
            "with barrier P^2 lower by 10%": structure(barrier_scale=0.9),
            "with gaps larger by 0.06 eV": structure(gap_change=0.06)}
variant_overlap = {}
for name, s in variants.items():
    st = symmetric_states(s)
    assert abs(conduction(st[0], st[2]) + valence(st[0], st[2])) < 1e-9
    variant_overlap[name] = normalised_overlap(st[0], st[2])
SHEET = 0.01                              # electrons per nm^2 = 1e12 cm^-2
PERMITTIVITY, TEMPERATURE = 13.9, 300.0   # relative (rough), K
BARRIER_THICKNESS, L_VALLEY = 10.0, 0.5   # nm, eV (rough)
fermi = 2 * np.pi * SHEET * stiffness(s1.E, base.well, base.p2w)
thermal = k_boltzmann * TEMPERATURE / e
bending = e * SHEET * 1e18 * WIDTH * 1e-9 / (8 * PERMITTIVITY * epsilon_0)
leak = np.exp(-2 * s3.kappa * BARRIER_THICKNESS)

# ---------------- output ----------------
print(f"well width {WIDTH:.1f} nm; band-edge mass {MASS} m0")
print(f"well gap {GAP} eV; split-off {SPLIT} eV; offset {OFFSET} eV")
print(f"barrier gap {GAP_BARRIER} eV; P^2 = {base.p2w.sum():.4f} eV^2 nm^2")
mass_b = FREE / stiffness(base.barrier[0], base.barrier, base.p2b)
print(f"barrier band-edge mass from model {mass_b:.4f} m0")
print("FLAT WELL")
for i, st in enumerate(flat):
    mass = FREE / stiffness(st.E, base.well, base.p2w)
    print(f"state {i+1}: E = {st.E:.5f} eV, well mass {mass:.4f} m0")
    print(f"  k = {st.k:.5f}, kappa = {st.kappa:.5f}, q = {st.q:.5f} 1/nm")
    print(f"  f(L/2) = {st.edge:.5f} nm^-1/2, valence share {valence(st, st):.5f}")
    print(f"  in well: full {full_in_well[i]:.5f}, f only {cond_in_well[i]:.5f}")
    print(f"  dE/dU from energies {response[i]:.5f}")
print(f"closed-form bracket (1,3) {bracket:.5f} nm")
print(f"conduction overlap (1,3) {c13:.6f}; closed form {closed_form:.6f}")
print(f"valence overlap (1,3) {v13:.6f}; sum {abs(c13 + v13):.0e} (abs)")
print(f"overlap (1,3), each f normalised to 1: {normalised_overlap(s1, s3):.6f}")
print(f"full matrix: E = {flat_e[0]:.5f}, {flat_e[1]:.5f}, {flat_e[2]:.5f} eV")
print(f"full matrix: conduction overlap (1,3) {flat_c[0, 2]:.6f}")
print(f"frozen-mass overlap (1,3) {abs(frozen_overlap):.0e} (abs)")
print(f"normalised overlap, barrier 5e3 eV: {high[0]:.3e}")
print(f"normalised overlap, barrier 5e5 eV: {high[1]:.3e}")
print("TILTED WELL")
print(f"field {FIELD * 10:.2f} MV/cm; drop across well {FIELD * WIDTH:.3f} eV")
print(f"E1 = {t1.E:.5f} eV, E2 = {t2.E:.5f} eV")
print(f"valence shares {valence(t1, t1):.5f}, {valence(t2, t2):.5f}")
print(f"conduction overlap (1,2) {c12:.6f}; valence {v12:.6f}")
print(f"overlap (1,2), each f normalised to 1: {normalised_overlap(t1, t2):.6f}")
print(f"full matrix: conduction overlap (1,2) {tilt_c[0, 1]:.6f}")
print(f"full dipole: position {full_dipole(0):.5f}, velocity {velocity_form:.5f} nm")
print(f"full dipole, origin at {GATE:.0f} nm: {full_dipole(GATE):.5f} nm")
print(f"f-only dipole, origin at centre: {envelope_dipole(0):.5f} nm")
print(f"f-only dipole, origin at {GATE:.0f} nm: {envelope_dipole(GATE):.5f} nm")
print("NEGLECTED EFFECTS (flat well)")
for name, value in variant_overlap.items():
    print(f"normalised overlap (1,3) {name}: {value:.5f}")
print(f"sheet density {SHEET * 1e14:.1e} cm^-2: zero-temperature Fermi energy roughly {fermi:.4f} eV above E1")
print(f"kT at {TEMPERATURE:.0f} K {thermal:.4f} eV")
print(f"in-plane valence admixture, order {fermi / (s1.E + GAP):.3f}")
print(f"band bending at this density, charge balanced equally from both sides, order {bending:.4f} eV")
print(f"state 3 decay factor through {BARRIER_THICKNESS:.0f} nm barrier {leak:.1e}")
print(f"L valley (rough {L_VALLEY} eV) minus E3: {L_VALLEY - s3.E:.3f} eV")
print("checks complete")
```

Running it gives:

```
well width 9.0 nm; band-edge mass 0.043 m0
well gap 0.74 eV; split-off 0.33 eV; offset 0.52 eV
barrier gap 1.46 eV; P^2 = 0.7308 eV^2 nm^2
barrier band-edge mass from model 0.0811 m0
FLAT WELL
state 1: E = 0.05830 eV, well mass 0.0461 m0
  k = 0.26563, kappa = 0.82925, q = 0.67390 1/nm
  f(L/2) = 0.14688 nm^-1/2, valence share 0.04601
  in well: full 0.96277, f only 0.97273
  dE/dU from energies 0.96277
state 2: E = 0.20443 eV, well mass 0.0539 m0
  k = 0.53772, kappa = 0.73077, q = 0.61079 1/nm
  f(L/2) = 0.25166 nm^-1/2, valence share 0.12686
  in well: full 0.89094, f only 0.90075
  dE/dU from energies 0.89094
state 3: E = 0.38983 eV, well mass 0.0637 m0
  k = 0.80734, kappa = 0.50367, q = 0.43212 1/nm
  f(L/2) = 0.31192 nm^-1/2, valence share 0.17907
  in well: full 0.78899, f only 0.76469
  dE/dU from energies 0.78899
closed-form bracket (1,3) 0.33427 nm
conduction overlap (1,3) 0.030629; closed form 0.030629
valence overlap (1,3) -0.030629; sum 1e-14 (abs)
overlap (1,3), each f normalised to 1: 0.034610
full matrix: E = 0.05830, 0.20443, 0.38983 eV
full matrix: conduction overlap (1,3) 0.030630
frozen-mass overlap (1,3) 3e-14 (abs)
normalised overlap, barrier 5e3 eV: 4.959e-04
normalised overlap, barrier 5e5 eV: 4.980e-05
TILTED WELL
field 0.20 MV/cm; drop across well 0.180 eV
E1 = 0.04729 eV, E2 = 0.20541 eV
valence shares 0.05079, 0.12493
conduction overlap (1,2) 0.014968; valence -0.014968
overlap (1,2), each f normalised to 1: 0.016423
full matrix: conduction overlap (1,2) 0.014967
full dipole: position 1.98909, velocity 1.98909 nm
full dipole, origin at -30 nm: 1.98909 nm
f-only dipole, origin at centre: 2.03601 nm
f-only dipole, origin at -30 nm: 2.52870 nm
NEGLECTED EFFECTS (flat well)
normalised overlap (1,3) with free-electron term: 0.03350
normalised overlap (1,3) with barrier P^2 lower by 10%: 0.03433
normalised overlap (1,3) with gaps larger by 0.06 eV: 0.03116
sheet density 1.0e+12 cm^-2: zero-temperature Fermi energy roughly 0.0519 eV above E1
kT at 300 K 0.0259 eV
in-plane valence admixture, order 0.065
band bending at this density, charge balanced equally from both sides, order 0.0146 eV
state 3 decay factor through 10 nm barrier 4.2e-05
L valley (rough 0.5 eV) minus E3: 0.110 eV
checks complete
```
